**Brooks-Herring momentum relaxation and impurity-limited mobility**

The program tests \(1/\tau=2\pi n_ImZ^2F(b)/(\kappa^2k^3)\), with \(F(b)=\ln(1+b)-b/(1+b)\) and \(b=4k^2L^2\), in Hartree atomic units. Here \(n_I\) is the impurity density, \(m\) the band mass, \(Z\) the impurity charge (one in the program), \(\kappa\) the dielectric constant, \(k\) the wavevector and \(L\) the screening length. It asserts that the formula agrees with a golden-rule integral over a narrow energy line, with the decay of a \(\cos\theta\) distribution summed over all final directions, and with phase-shift cross-sections at weak coupling. Further assertions cover the screened potential and its transform, the limits of \(F\), the mobility average, the dilute limit of Fermi statistics and the phonon absorption rate. For rough gallium arsenide parameters at \(10^{17}\ \mathrm{cm^{-3}}\) and 300 K, the output gives \(L=13.6\) nm and a Born mobility of \(2.90\times10^4\ \mathrm{cm^2/Vs}\). Phase shifts at full coupling change this to \(2.78\times10^4\) for attractive and \(3.27\times10^4\ \mathrm{cm^2/Vs}\) for repulsive impurities. Adding the inverse Born mobility to that of a rough polar-phonon estimate gives a total of about \(7\times10^3\ \mathrm{cm^2/Vs}\). This total is too high, because the two scattering rates depend differently on energy. A solution of the Boltzmann equation with both processes, which is not part of the program, gives about \(5.2\times10^3\ \mathrm{cm^2/Vs}\) for the same parameters. Impurities alone therefore do not set the mobility in this case.

## Numerical check

```python
"""
Brooks-Herring momentum relaxation by screened charged impurities.

Result under test (Hartree atomic units, temperature as an energy):
    1/tau = 2 pi n m Z^2 F(b) / (kappa^2 k^3)
    F(b) = ln(1+b) - b/(1+b),   b = 4 k^2 L^2
n: impurity density, m: band mass, Z: impurity charge (here 1),
kappa: dielectric constant, k: wavevector, L: screening length.
For nondegenerate carriers of density n, L^2 = kappa T/(4 pi n).
The example uses rough typical values for n-type gallium arsenide.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

pc = const.physical_constants
BOHR_M = pc["atomic unit of length"][0]
HARTREE_EV = pc["Hartree energy in eV"][0]
TIME_S = pc["atomic unit of time"][0]
KELVIN = pc["kelvin-hartree relationship"][0]
BOHR_NM = BOHR_M * 1e9
PER_PS = 1e-12 / TIME_S
MOBILITY_CM2 = BOHR_M**2 / (TIME_S * HARTREE_EV) * 1e4
PER_CM3 = (BOHR_M * 100)**3

mass, kappa = 0.07, 13.0
density_cm3, temperature_K = 1e17, 300.0
hot_K = 400.0
phonon_meV, kappa_fast, gap_eV = 36.0, 11.0, 1.4
density = density_cm3 * PER_CM3
T = temperature_K * KELVIN


def legendre(low, high, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    half = (high - low) / 2
    return low + half * (nodes + 1), half * weights


def transport_factor(b):
    return np.log1p(b) - b / (1 + b)


def debye_length(n, temp):
    return math.sqrt(kappa * temp / (4 * math.pi * n))


def born_rate(k, n, length, band_mass=mass):
    b = 4 * k**2 * length**2
    return (2 * math.pi * n * band_mass * transport_factor(b)
            / (kappa**2 * k**3))


def potential_q2(q_squared, length):
    return 4 * math.pi / (kappa * (q_squared + length**-2))


# Energy quadrature, x = energy / temperature, smooth in sqrt(x)
root_x, root_w = legendre(0.0, 5.5, 100)
x_grid, x_weight = root_x**2, 2 * root_x * root_w


def transport_average(values, occupation_slope):
    weight = x_weight * x_grid**1.5 * occupation_slope
    return np.sum(weight * values) / np.sum(weight)


def born_mobility(n, temp):
    k = np.sqrt(2 * mass * temp * x_grid)
    tau = 1 / born_rate(k, n, debye_length(n, temp))
    return transport_average(tau, np.exp(-x_grid)) / mass


def closed_mobility(n, temp):
    b = 24 * mass * temp * debye_length(n, temp)**2
    return (8 * math.sqrt(2) * kappa**2 * temp**1.5
            / (math.pi**1.5 * math.sqrt(mass) * n * transport_factor(b)))


def fermi_density(eta, temp):
    occupation = 1 / (np.exp(x_grid - eta) + 1)
    return ((2 * mass * temp)**1.5 / (2 * math.pi**2)
            * np.sum(x_weight * np.sqrt(x_grid) * occupation))


def fermi_results(n, temp):
    """Reduced Fermi level, screening length, Born mobility."""
    eta = brentq(lambda e: math.log(fermi_density(e, temp) / n), -25, 8)
    d = 1e-3
    slope = (fermi_density(eta + d, temp)
             - fermi_density(eta - d, temp)) / (2 * d * temp)
    length = math.sqrt(kappa / (4 * math.pi * slope))
    f = 1 / (np.exp(x_grid - eta) + 1)
    k = np.sqrt(2 * mass * temp * x_grid)
    tau = 1 / born_rate(k, n, length)
    return eta, length, transport_average(tau, f * (1 - f)) / mass


def phase_shift_sections(k_scaled, strength):
    """Momentum-transfer cross-sections / L^2: attractive, repulsive.

    The radial equation is solved in units of L by the Numerov method
    in ratio form, and matched to free waves where screening is complete.
    """
    g = np.array([-strength, strength])
    l = np.arange(int(10 * k_scaled) + 9)
    h = min(0.05 / k_scaled, 0.01)
    steps = int(20 / h)
    first = np.where(l < 3, 1, l // 2 + 1)
    barrier = l * (l + 1.0)

    def numerov_term(x):
        interaction = (g * math.exp(-x) / x)[:, None]
        return h * h / 12 * (barrier / x**2 + interaction - k_scaled**2)

    inverse = np.zeros((2, l.size))
    inverse[:, 0] = -h * g / 12   # finite u'' at the origin, l = 0
    inverse[:, 1] = -0.2          # finite u'' at the origin, l = 1
    for n in range(1, steps):
        term = numerov_term(n * h)
        ratio = (2 + 10 * term) / (1 - term) - inverse
        inverse = np.where(n >= first, 1 / ratio, 0.0)
    rho = ratio * (1 - term) / (1 - numerov_term(steps * h))
    xa, xb = k_scaled * h * (steps - 1), k_scaled * h * steps
    ja, jb = xa * spherical_jn(l, xa), xb * spherical_jn(l, xb)
    ya, yb = xa * spherical_yn(l, xa), xb * spherical_yn(l, xb)
    delta = np.arctan((jb - rho * ja) / (yb - rho * ya))
    terms = (l[:-1] + 1) * np.sin(delta[:, :-1] - delta[:, 1:])**2
    return 4 * math.pi / k_scaled**2 * terms.sum(axis=1)


L = debye_length(density, T)
k3 = math.sqrt(6 * mass * T)
b3 = 4 * k3**2 * L**2
F3 = float(transport_factor(b3))
rate3 = float(born_rate(k3, density, L))

# Screened Poisson equation for u = r V, solved on a grid in units of L
points, box = 4000, 20.0
step = box / points
bands = np.ones((3, points - 1))
bands[1] = -2 - step**2
source = np.zeros(points - 1)
source[0] = -1.0
u = solve_banded((1, 1), bands, source)
r = step * np.arange(1, points)
assert np.max(np.abs(u - np.exp(-r))) < 1e-5

# Fourier transform of the screened potential
for q_scaled in (0.5, 3.0):
    radial = quad(lambda y: math.exp(-y) * math.sin(q_scaled * y),
                  0, 40, limit=400)[0]
    transform = 4 * math.pi * L**2 * radial / (kappa * q_scaled)
    expected = potential_q2((q_scaled / L)**2, L)
    assert abs(transform / expected - 1) < 1e-7

# Golden rule with a narrow Gaussian in place of the energy delta;
# its width of one percent of the energy sets the tolerance
energy3 = 3 * T
width = 0.01 * energy3
kp, kp_w = legendre(k3 * math.sqrt(0.92), k3 * math.sqrt(1.08), 80)
c, c_w = legendre(-1, 1, 300)
q2 = k3**2 + kp[:, None]**2 - 2 * k3 * kp[:, None] * c
gauss = (np.exp(-((kp**2 / (2 * mass) - energy3) / width)**2 / 2)
         / (width * math.sqrt(2 * math.pi)))
golden = (density * 2 * math.pi * 2 * math.pi / (2 * math.pi)**3
          * np.sum((kp_w * kp**2 * gauss)[:, None] * c_w
                   * potential_q2(q2, L)**2 * (1 - c)))
assert abs(golden / rate3 - 1) < 3e-3

# Decay of a cos(theta) distribution, all final directions summed,
# and the total scattering rate, for strong and weak forward peaking
phi = 2 * math.pi * np.arange(400) / 400
cos_in = math.cos(0.7)
cos_angle = (cos_in * c[:, None] + math.sin(0.7)
             * np.sqrt(1 - c[:, None]**2) * np.cos(phi))
for length in (L, 0.1 * L):
    b = 4 * k3**2 * length**2
    kernel = potential_q2(2 * k3**2 * (1 - cos_angle), length)**2
    kernel *= c_w[:, None] * 2 * math.pi / 400
    front = density * 2 * math.pi * mass * k3 / (2 * math.pi)**3
    decay = front * np.sum(kernel * (cos_in - c[:, None])) / cos_in
    total = front * np.sum(kernel)
    derived = born_rate(k3, density, length)
    assert abs(decay / derived - 1) < 1e-5
    derived_ratio = b**2 / (2 * (1 + b) * transport_factor(b))
    assert abs(total / decay / derived_ratio - 1) < 1e-5
total_ratio = b3**2 / (2 * (1 + b3) * F3)

# Limits of the angular integral
small = quad(lambda v: v / (1 + v)**2, 0, 1e-3)[0]
assert abs(small / (1e-3**2 / 2) - 1) < 2e-3
large = quad(lambda v: v / (1 + v)**2, 0, 1e4, limit=400)[0]
assert abs(large - (math.log(1e4) - 1)) < 1e-3

# Drift from a numerically differentiated Maxwell distribution, and
# friction on a rigidly shifted one
mu_born = born_mobility(density, T)
k_all = np.sqrt(2 * mass * T * x_grid)
rates_all = born_rate(k_all, density, L)
mean_rate = transport_average(rates_all, np.exp(-x_grid))
mu_shifted = 1 / (mass * mean_rate)
k_top = math.sqrt(2 * mass * T)
kg, kg_w = legendre(0, 5.5 * k_top, 240)
cg, cg_w = legendre(-1, 1, 24)
shift = 1e-3 * k_top
volume = (kg_w * kg**2)[:, None] * cg_w
kz = kg[:, None] * cg


def maxwell(offset):
    k_squared = kg[:, None]**2 + 2 * kz * offset + offset**2
    return np.exp(-k_squared / (2 * mass * T))


slope_z = (maxwell(shift) - maxwell(-shift)) / (2 * shift)
norm = np.sum(volume * maxwell(0.0))
rate_g = born_rate(kg, density, L)[:, None]
drift = -np.sum(volume * kz / mass / rate_g * slope_z) / norm
friction = -np.sum(volume * kz * rate_g * slope_z) / norm
assert abs(drift / mu_born - 1) < 1e-4
assert abs(friction / mean_rate - 1) < 1e-4
mu_closed = closed_mobility(density, T)
assert abs(mu_closed / mu_born - 1) < 0.10
mu_hot = born_mobility(density, hot_K * KELVIN)

# Fermi statistics must return the Debye result at low density
dilute = 1e-4 * density
_, dilute_length, dilute_mobility = fermi_results(dilute, T)
assert abs(dilute_length / debye_length(dilute, T) - 1) < 1e-3
assert abs(dilute_mobility / born_mobility(dilute, T) - 1) < 1e-3
eta, L_fermi, mu_fermi = fermi_results(density, T)

# Phase shifts: the weak-coupling limit must return the Born rate.
# Averaging both signs removes the first correction in the coupling.
strength = 2 * mass * L / kappa
weak = 0.01
for k_scaled in (1.0, k3 * L):
    section = phase_shift_sections(k_scaled, weak * strength).mean()
    k = k_scaled / L
    born_section = born_rate(k, density, L) / (density * k / mass)
    assert abs(section * L**2 / (weak**2 * born_section) - 1) < 2e-3

# Full coupling of the example, at one energy and in the mobility
section3 = phase_shift_sections(k3 * L, strength) * L**2
rate_ratio = section3 * density * k3 / mass / rate3
s, s_w = legendre(0.0, 4.6, 24)
weight = 2 * s_w * s**4 * np.exp(-s**2)
k_nodes = s * k_top
sections = np.array([phase_shift_sections(k * L, strength)
                     for k in k_nodes]) * L**2
tau_exact = 1 / (density * (k_nodes / mass)[:, None] * sections)
mu_phase = weight @ tau_exact / (weight.sum() * mass)
mu_same_grid = (weight @ (1 / born_rate(k_nodes, density, L))
                / (weight.sum() * mass))
assert abs(mu_same_grid / mu_born - 1) < 2e-3

# Nonparabolic band E(1 + a E) = k^2/(2m), compared at equal energy
bend = (1 - mass)**2 / (gap_eV / HARTREE_EV)


def k_bent(energy):
    return math.sqrt(2 * mass * energy * (1 + bend * energy))


d_e = 1e-4 * energy3
velocity = 2 * d_e / (k_bent(energy3 + d_e) - k_bent(energy3 - d_e))
k_b = k_bent(energy3)
mass_b = k_b / velocity
bent_ratio = mass * rate3 / (mass_b * born_rate(k_b, density, L, mass_b))

# Polar optical phonon absorption at the band bottom
omega = phonon_meV / 1000 / HARTREE_EV
polar = 1 / kappa_fast - 1 / kappa
alpha = polar * math.sqrt(mass / (2 * omega))
phonons = 1 / math.expm1(omega / T)
phonon_rate = 2 * alpha * omega * phonons
q0 = math.sqrt(2 * mass * omega)
q, q_w = legendre(q0 * math.sqrt(0.92), q0 * math.sqrt(1.08), 80)
line = (np.exp(-((q**2 / (2 * mass) - omega) / (0.01 * omega))**2 / 2)
        / (0.01 * omega * math.sqrt(2 * math.pi)))
coupling = 2 * math.pi * omega * polar / q**2
absorbed = (2 * math.pi * phonons
            * np.sum(q_w * q**2 / (2 * math.pi**2) * coupling * line))
assert abs(absorbed / phonon_rate - 1) < 1e-3
mu_phonon = 1 / (mass * phonon_rate)
mu_both = 1 / (1 / mu_born + 1 / mu_phonon)

sphere_count = 4 * math.pi / 3 * density * L**3
donor_radius = kappa / mass


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("band mass", mass, "electron masses")
show("static dielectric constant", kappa)
show("donor = electron density", density_cm3, "cm^-3")
show("temperature", temperature_K, "K")
show("thermal energy", T * HARTREE_EV * 1000, "meV")
show("Debye length", L * BOHR_NM, "nm")
show("energy 3T", energy3 * HARTREE_EV * 1000, "meV")
show("wavevector at 3T", k3 / BOHR_NM, "nm^-1")
show("b at 3T", b3)
show("F(b) at 3T", F3)
show("momentum rate at 3T", rate3 * PER_PS, "ps^-1")
show("relaxation time at 3T", 1 / (rate3 * PER_PS), "ps")
show("total rate / momentum rate at 3T", total_ratio)
show("golden-rule quadrature / formula", golden / rate3, digits=6)
show("Born mobility, full average", mu_born * MOBILITY_CM2, "cm2/Vs")
show("Born mobility, closed estimate", mu_closed * MOBILITY_CM2, "cm2/Vs")
show("closed / full", mu_closed / mu_born)
show("hot temperature", hot_K, "K")
show("Born mobility when hot", mu_hot * MOBILITY_CM2, "cm2/Vs")
print("Neglected effects")
show("Coulomb parameter m/(kappa k) at 3T", mass / (kappa * k3))
show("phase-shift/Born rate at 3T, attractive", rate_ratio[0])
show("phase-shift/Born rate at 3T, repulsive", rate_ratio[1])
show("phase-shift mobility, attractive", mu_phase[0] * MOBILITY_CM2,
     "cm2/Vs")
show("phase-shift mobility, repulsive", mu_phase[1] * MOBILITY_CM2,
     "cm2/Vs")
show("Fermi level from band edge / T", eta)
show("Fermi screening length", L_fermi * BOHR_NM, "nm")
show("Born mobility, Fermi statistics", mu_fermi * MOBILITY_CM2, "cm2/Vs")
show("band gap, rough", gap_eV, "eV")
show("nonparabolic/parabolic mobility at 3T", bent_ratio)
show("drifted-Maxwellian mobility", mu_shifted * MOBILITY_CM2, "cm2/Vs")
show("phonon energy, rough", phonon_meV, "meV")
show("fast dielectric constant, rough", kappa_fast)
show("Froehlich coupling", alpha)
show("thermal phonon number", phonons)
show("phonon absorption rate", phonon_rate * PER_PS, "ps^-1")
show("phonon mobility estimate", mu_phonon * MOBILITY_CM2, "cm2/Vs")
show("impurity + phonon estimate", mu_both * MOBILITY_CM2, "cm2/Vs")
show("donors in a screening sphere", sphere_count)
show("radius where bare energy = T", BOHR_NM / (kappa * T), "nm")
show("donor Bohr radius", donor_radius * BOHR_NM, "nm")
show("density^(1/3) x donor radius", density**(1 / 3) * donor_radius)
print("finished without a failed check")
```

It prints:

```
band mass: 0.07 electron masses
static dielectric constant: 13
donor = electron density: 1e+17 cm^-3
temperature: 300 K
thermal energy: 25.85 meV
Debye length: 13.63 nm
energy 3T: 77.56 meV
wavevector at 3T: 0.3775 nm^-1
b at 3T: 105.9
F(b) at 3T: 3.681
momentum rate at 3T: 0.7363 ps^-1
relaxation time at 3T: 1.358 ps
total rate / momentum rate at 3T: 14.25
golden-rule quadrature / formula: 0.999848
Born mobility, full average: 2.903e+04 cm2/Vs
Born mobility, closed estimate: 2.964e+04 cm2/Vs
closed / full: 1.021
hot temperature: 400 K
Born mobility when hot: 3.874e+04 cm2/Vs
Neglected effects
Coulomb parameter m/(kappa k) at 3T: 0.2696
phase-shift/Born rate at 3T, attractive: 1.045
phase-shift/Born rate at 3T, repulsive: 0.8951
phase-shift mobility, attractive: 2.775e+04 cm2/Vs
phase-shift mobility, repulsive: 3.272e+04 cm2/Vs
Fermi level from band edge / T: -1.46
Fermi screening length: 14.13 nm
Born mobility, Fermi statistics: 2.971e+04 cm2/Vs
band gap, rough: 1.4 eV
nonparabolic/parabolic mobility at 3T: 0.8823
drifted-Maxwellian mobility: 1.468e+04 cm2/Vs
phonon energy, rough: 36 meV
fast dielectric constant, rough: 11
Froehlich coupling: 0.07194
thermal phonon number: 0.3306
phonon absorption rate: 2.601 ps^-1
phonon mobility estimate: 9659 cm2/Vs
impurity + phonon estimate: 7248 cm2/Vs
donors in a screening sphere: 1.06
radius where bare energy = T: 4.285 nm
donor Bohr radius: 9.828 nm
density^(1/3) x donor radius: 0.4562
finished without a failed check
```
